# The finite phonon-emission step of a two-dimensional electron

An electron confined to a sheet of zero thickness, with a parabolic band and Fröhlich coupling to bulk polar optical phonons, starts to emit phonons at the rate

$$W_2(E\to\omega^+)=\pi\alpha\omega(N+1).$$

Here $E$ is the kinetic energy, $\omega$ the phonon frequency, $N$ the phonon occupation and $\alpha$ the Fröhlich constant. Just below $E=\omega$ the emission rate is zero, so this is a finite step. In three dimensions the rate instead grows from zero as $2\alpha\omega(N+1)\sqrt{E/\omega-1}$. Both statements belong to the golden rule, that is, to leading order in $\alpha$, with empty final states and dispersionless phonons.

The algebra uses atomic units, so $\hbar=1$ and a rate has the unit of an energy. The band mass is $m$, and $E=k^2/2m$. With $\Delta=1/\varepsilon_\infty-1/\varepsilon_0$, the difference of the inverse high-frequency and static dielectric constants,

$$\alpha=\Delta\sqrt{\frac{m}{2\omega}},\qquad r_0=\frac{1}{\sqrt{2m\omega}},\qquad \alpha r_0=\frac{\Delta}{2\omega},\qquad mr_0^2=\frac1{2\omega}.$$

## 1. The coupling

Let a charge at $\mathbf r$ couple to the phonons through $\sum_{\mathbf q}(M_{\mathbf q}a_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+\text{h.c.})$. The strength follows from two static charges. They displace each phonon oscillator and lower its energy by $|M_{\mathbf q}|^2|e^{i\mathbf q\cdot\mathbf r_1}+e^{i\mathbf q\cdot\mathbf r_2}|^2/\omega$. The squared modulus is $2+2\cos\mathbf q\cdot(\mathbf r_1-\mathbf r_2)$, and the cosine is the part that depends on the separation. In a volume $V$ the phonon-mediated interaction therefore has the Fourier component $-2V|M_{\mathbf q}|^2/\omega$.

Without lattice motion the charges repel with $4\pi/(\varepsilon_\infty q^2)$; with it, they must repel with $4\pi/(\varepsilon_0q^2)$. The phonons supply the difference, $-4\pi\Delta/q^2$. Hence

$$V|M_{\mathbf q}|^2=\frac{2\pi\omega\Delta}{q^2}=\frac{4\pi\alpha\omega^2r_0}{q^2},$$

where the last form uses $\Delta=2\omega\alpha r_0$.

A sheet electron conserves the in-plane momentum $\mathbf Q$ but not the normal component $q_z$. At zero thickness each $q_z$ couples with the same strength, so the squared matrix elements add:

$$\int_{-\infty}^{\infty}\frac{dq_z}{2\pi}\frac1{Q^2+q_z^2}=\frac1{2\pi Q}\left[\arctan\frac{q_z}{Q}\right]_{-\infty}^{\infty}=\frac1{2Q}.$$

For a sheet of area $A$ the effective coupling is therefore

$$A|M_{\mathbf Q}|^2=\frac{2\pi\alpha\omega^2r_0}{Q}.$$

## 2. The simplest case: an electron at threshold

An electron with energy just above $\omega$ has momentum $k_0=\sqrt{2m\omega}=1/r_0$. After emission it is almost at rest, so the phonon takes all its momentum and $Q=1/r_0$. The sheet has $m/2\pi$ states per area and energy for one spin, down to the band bottom, and emission conserves spin. The squared phonon matrix element contributes $N+1$. The golden rule then gives

$$W_2=2\pi(N+1)\,\frac{2\pi\alpha\omega^2r_0}{1/r_0}\,\frac{m}{2\pi}
=2\pi\alpha\omega^2(mr_0^2)(N+1)=\pi\alpha\omega(N+1).$$

"At threshold" means the limit from above. At $E=\omega$ itself the energy delta function sits on the edge of the integration range, and its value depends on how it is broadened. A symmetric broadening leaves half its weight on the allowed side. A numerical sum over all phonon momenta, with a Gaussian of standard deviation $0.001\,\omega$ for the delta function, gives $1.5711$ in units of $\alpha\omega(N+1)$, against $\pi/2=1.5708$.

## 3. Any energy above threshold

For general $E>\omega$ the final momentum satisfies $k'^2=k^2-2m\omega$, and the rate is

$$W_2=2\pi(N+1)\int\frac{k'dk'\,d\theta}{(2\pi)^2}\,\frac{2\pi\alpha\omega^2r_0}{|\mathbf k-\mathbf k'|}\,\delta\!\left(E-\omega-\frac{k'^2}{2m}\right).$$

The factors of $2\pi$ cancel. Since $k'dk'=m\,d(k'^2/2m)$, the radial integral of the delta function gives $m$:

$$W_2=(N+1)\alpha\omega^2r_0m\,I,\qquad I=\int_0^{2\pi}\frac{d\theta}{\sqrt{k^2+k'^2-2kk'\cos\theta}}.$$

Let $\kappa=k'/k<1$ and expand $(1-x)^{-1/2}=\sum_nc_nx^n$, with $c_n=\binom{2n}{n}/4^n$. The root factorizes, giving

$$\frac1{|1-\kappa e^{i\theta}|}=\sum_{n,l}c_nc_l\kappa^{n+l}e^{i(n-l)\theta}.$$

Integration over $\theta$ keeps the terms with $n=l$, so $I=(2\pi/k)\sum_nc_n^2\kappa^{2n}$. The complete elliptic integral, with the squared modulus as its argument, has the same series:

$$K(\kappa^2)=\int_0^{\pi/2}\frac{d\phi}{\sqrt{1-\kappa^2\sin^2\phi}}=\sum_nc_n\kappa^{2n}\int_0^{\pi/2}\sin^{2n}\phi\,d\phi=\frac\pi2\sum_nc_n^2\kappa^{2n}.$$

The last step holds because the average of $\sin^{2n}\phi$ is the constant term in the expansion of $[(e^{i\phi}-e^{-i\phi})/2i]^{2n}$, which is $c_n$. Thus $I=(4/k)K(\kappa^2)$. Insert $1/k=r_0\sqrt{\omega/E}$, $\kappa^2=1-\omega/E$ and $mr_0^2=1/2\omega$:

$$W_2(E)=2\alpha\omega(N+1)\sqrt{\frac{\omega}{E}}\;K\!\left(1-\frac{\omega}{E}\right).$$

**Limit near threshold.** Since $K(0)=\pi/2$, the step of section 2 returns. To see what follows it, put $E=\omega(1+\eta)$. Then $\kappa^2=\eta-\eta^2+\dots$, and the series for $K$ gives

$$\frac2\pi K=1+\frac{\kappa^2}{4}+\frac{9\kappa^4}{64}+\dots=1+\frac\eta4-\frac{7\eta^2}{64}+\dots$$

Multiplication by $(1+\eta)^{-1/2}=1-\eta/2+3\eta^2/8-\dots$ yields

$$\frac{W_2}{\pi\alpha\omega(N+1)}=1-\frac\eta4+\frac{9\eta^2}{64}-\dots$$

The rate starts at its largest value and falls. It keeps falling, because $\omega/E=1-\kappa^2$ lets us write

$$\sqrt{1-\kappa^2}\,K(\kappa^2)=\int_0^{\pi/2}d\phi\,\sqrt{\frac{1-s}{1-s\sin^2\phi}},\qquad s=\kappa^2,$$

and the derivative of the fraction with respect to $s$ is $-\cos^2\phi/(1-s\sin^2\phi)^2$, which is nowhere positive.

**Limit of high energy.** Let $\delta=\omega/E\ll1$ and $\psi=\pi/2-\phi$. The root in $K(1-\delta)$ becomes $\sqrt{\sin^2\psi+\delta\cos^2\psi}$. Split the integral at an angle $b$ with $\sqrt\delta\ll b\ll1$. Below $b$ it is $\int_0^bd\psi/\sqrt{\psi^2+\delta}\approx\ln(2b/\sqrt\delta)$; above, it is $\int_b^{\pi/2}d\psi/\sin\psi\approx\ln(2/b)$. The angle $b$ drops out of the sum, and

$$W_2\approx2\alpha\omega(N+1)\sqrt{\frac\omega E}\,\ln\!\left(4\sqrt{\frac E\omega}\right).$$

The logarithm comes from forward scattering with small $Q$. The prefactor still makes the rate fall.

## 4. The same electron in three dimensions

With the same $m$ and $\alpha$, the bulk electron conserves all three momentum components. The radial integral now gives $\int k'^2dk'\,\delta=mk'$, and the constants combine to $2\pi\cdot4\pi/(2\pi)^3=1/\pi$. With $\mu$ the cosine of the scattering angle,

$$W_3=(N+1)\frac{\alpha\omega^2r_0mk'}{\pi}\,2\pi\int_{-1}^1\frac{d\mu}{k^2+k'^2-2kk'\mu}
=(N+1)\frac{2\alpha\omega^2r_0m}{k}\ln\frac{k+k'}{k-k'}.$$

Here the angular integral is $(kk')^{-1}\ln[(k+k')/(k-k')]$. Multiply numerator and denominator in the logarithm by $k+k'$ and use $k^2-k'^2=k_0^2$. The logarithm becomes $2\ln[(k+k')/k_0]$. Because $k=\sqrt{k'^2+k_0^2}$, this is $2\,\mathrm{arsinh}(k'/k_0)$, so

$$W_3(E)=2\alpha\omega(N+1)\sqrt{\frac\omega E}\;\mathrm{arsinh}\sqrt{\frac E\omega-1}.$$

Near threshold $\mathrm{arsinh}\,x\approx x$, which gives the square root stated at the start. The two formulas, in units of $\alpha\omega(N+1)$, give:

| $E/\omega$ | sheet | bulk |
|---|---|---|
| 1.00 | 3.1416 | 0.0000 |
| 1.01 | 3.1338 | 0.1987 |
| 1.10 | 3.0672 | 0.5934 |
| 1.50 | 2.8315 | 1.0753 |
| 2.00 | 2.6221 | 1.2465 |
| 4.00 | 2.1565 | 1.3170 |

## 5. What makes the step

In both dimensions the momentum transfer tends to $1/r_0$ at threshold, where the coupling is finite and not zero. It can be taken out of the integral, leaving the coupling times the density of final states. That density is constant in the sheet and proportional to $k'$ in the bulk. The energy dependence of the density of states thus fixes the onset law, while the coupling and the mass set the height.

A changed coupling puts this to the test. Replace $1/q^2$ by $1/(q^2+s^2)$ with $sr_0=1$. The $q_z$ integral becomes $1/(2\sqrt{Q^2+s^2})$, so the step should shrink by $\sqrt2$, to $\pi/\sqrt2=2.2214$. The numerical phonon sum just above threshold gives $2.2214$. An onset power can be read from the rates at $E/\omega=1.001$ and $1.004$. For the sheet it is $-0.0005$ with the bare coupling and $-0.0007$ with the screened one; for the bulk it is $0.4986$ with either. The ideal values are $0$ and $1/2$. For the bare sheet the departure is the slope found above: $-\tfrac14(0.003)/\ln4=-0.0005$.

## 6. The reverse process

Absorption takes the electron to $k'^2=k^2+k_0^2$ and carries the factor $N$. Now $k'>k$, so the two momenta exchange roles in the angular integral, $I=(4/k')K(k^2/k'^2)$, and

$$W_{\rm abs}(E)=2\alpha\omega N\sqrt{\frac{\omega}{E+\omega}}\;K\!\left(\frac{E}{E+\omega}\right).$$

At the band bottom this is $\pi\alpha\omega N$. It reverses the threshold emission, and the ratio of the two rates is $N/(N+1)=e^{-\omega/T}$ for phonons in equilibrium at temperature $T$ (in energy units). Since the sheet has equal densities of states at both energies, this is the ratio that detailed balance requires.

## 7. Where the golden rule fails

A step in the decay rate comes with a logarithm in the energy shift. Consider an electron a small energy $g$ below threshold, $E=\omega-g$. Virtual emission shifts its energy in second order by

$$\delta E=(N+1)\sum_{\mathbf k'}\frac{|M_{\mathbf k-\mathbf k'}|^2}{E-\omega-\varepsilon'}
=-(N+1)\frac{\alpha\omega^2r_0m}{2\pi}\int_0^\infty d\varepsilon'\,\frac{I}{\varepsilon'+g},$$

where $\varepsilon'=k'^2/2m$. For small $\varepsilon'$ and $g$ the angular integral tends to $2\pi r_0$, and this region produces the singular part

$$\delta E\approx\frac{\alpha\omega}{2}(N+1)\ln\frac g\omega+\text{a finite part}.$$

Numerical integration of the full shift at $g=10^{-4}\omega$ and $10^{-6}\omega$ gives the coefficient $0.5000$ in units of $\alpha\omega(N+1)$.

For small $g$ the slope of the shift with respect to $E$ is approximately $-\alpha\omega(N+1)/2g$. In this approximation it reaches magnitude one at

$$g^*=\frac{\alpha\omega(N+1)}2.$$

Closer than this, the shifted energy would fall as the unperturbed energy rises, and second order cannot be trusted. The sharp edge is thus a leading-order result, and its immediate neighbourhood needs a treatment that feeds the shift and the decay back into the energies. A second condition is that the decay rate be small compared with $\omega$, which at the step means $\pi\alpha(N+1)\ll1$.

## 8. Numbers for a III-V quantum well

Take round parameters: $m=0.07$ electron masses, phonon energy $0.036$ eV, $\varepsilon_\infty=11$, $\varepsilon_0=13$ and $300$ K. Then $\Delta=1/11-1/13=0.01399$. With the phonon energy converted to atomic units, the definitions give $\alpha=0.0719$ and $r_0=3.888$ nm. The Bose function gives $N=0.3306$, and $\alpha\omega=0.0719\times0.036=0.00259$ eV. The step is

$$\pi\times0.00259\times1.3306=0.01083\ \text{eV},$$

or $16.45$ per picosecond after division by $\hbar$. Without thermal phonons it would be $0.00814$ eV.

Absorption at the same energy contributes $2.622\times0.00259\times0.3306=0.00224$ eV. The total rate of scattering by polar optical phonons therefore rises from $0.00224$ to $0.01307$ eV across the threshold, almost sixfold within the golden rule.

The validity conditions are only moderately well met. The ratio of step to phonon energy is $\pi\alpha(N+1)=0.30$, and the window $g^*$ is $0.0017$ eV. The final state at the band bottom is itself broadened by absorption, by $\pi\alpha\omega N=0.0027$ eV. The edge should therefore be smeared over at least a few thousandths of an eV at this temperature. A self-consistent Born estimate, with energies counted from the shifted band bottom, gives a total width of about $0.0037$ eV at $E/\omega=0.9$ and $0.0113$ eV at $1.1$, against golden-rule values of $0.0023$ and $0.0128$ eV. Over that range the rise is about threefold. At $E/\omega=1.1$, which is $0.0036$ eV above threshold and outside the window, the sheet formula exceeds the bulk one by a factor of $5.2$, a ratio of golden-rule rates; the smearing still reaches that energy.

**Finite width.** If the electron has the density $\rho(z)$ across the well, the $q_z$ integral acquires the factor $|\int\rho\,e^{iq_zz}dz|^2$. Since $\int(dq_z/2\pi)\,e^{iq_zz}/(Q^2+q_z^2)=e^{-Q|z|}/2Q$, the sheet rate at threshold is multiplied by

$$F=\iint dz\,dz'\,\rho(z)\rho(z')\,e^{-|z-z'|/r_0}.$$

This tends to one when $\rho$ is much narrower than $r_0$. Between hard walls a thin well achieves this; with finite barriers it does not, because the electron spreads into them. For hard walls a distance $L$ apart, $\rho=(2/L)\sin^2(\pi z/L)$, and numerical integration gives $F=0.78$ at $5$ nm and $0.63$ at $10$ nm. The steps become $0.00845$ and $0.00680$ eV, or $12.8$ and $10.3$ per picosecond. The step survives because $F$ is not zero at $Q=1/r_0$. Emission at threshold ends at the bottom of the first subband, so higher subbands play no part in it. In the wider well the second subband lies $3\pi^2/2mL^2=0.161$ eV above the first for a parabolic band, more than $2\omega=0.072$ eV, so a threshold electron cannot reach it by absorption either.

**Nonparabolicity.** Let the total energy $\mathcal E$ obey $\mathcal E(1+a\mathcal E)=(k^2+\pi^2/L^2)/2m$, with $a=0.6$ per eV. Measured from the subband edge $E_1$, the in-plane energy $\varepsilon$ satisfies $k^2/2m=c\varepsilon+a\varepsilon^2$, where $c=1+2aE_1$. The density of states at the edge grows by $c$, and the threshold momentum by $\sqrt{c+a\omega}$. With the prefactor $\alpha\omega^2r_0$ of the coupling and $F$ held fixed, the rate changes by $c/\sqrt{c+a\omega}=1.02$ in the $10$ nm well. The larger threshold momentum also lowers $F$; with $F$ taken at that momentum the net factor is $1.004$.

**Other electrons.** For a sheet density $n$ and both spins, $n=(mT/\pi)\ln(1+e^{\mu/T})$, with $\mu$ the chemical potential. The occupation of the band bottom is then $f=1-e^{-\pi n/mT}$. At $10^{11}$ cm$^{-2}$ it is $0.12$, and blocking reduces the emission by that fraction. The electrons also screen. A sheet charge wave produces the potential $2\pi/(\varepsilon_\infty Q)$ per unit density, and the static response to a potential energy $\varphi$ that varies slowly in space is $-(\partial n/\partial\mu)\varphi$. The field is thus divided by $1+Q_s/Q$, with $Q_s=(2\pi/\varepsilon_\infty)\,\partial n/\partial\mu$, and the rate by its square. This gives a factor of $0.80$ for the ideal sheet. It is a rough estimate. The phonon field oscillates, so the response to it is not static, and $1/r_0$ is not small compared with the thermal momentum $\sqrt{2mT}$, as slow variation in space would require. The random-phase response at $Q=1/r_0$ and frequency $\omega$ gives a factor near $0.90$ instead.

**Beside a real well.** The parameters lie in the rough regime of GaAs, whose electron mass is near $0.07$ and whose longitudinal optical phonon is near $0.036$ eV. The assumption of zero thickness overstates the step by $28\%$ relative to the $5$ nm result and by $59\%$ relative to the $10$ nm one. In the $10$ nm well at $10^{11}$ cm$^{-2}$ this is the largest single correction to the height among those sized here. Filling and screening grow with density and can overtake it. Real heterostructures also have confined and interface phonons in place of the bulk modes assumed here, and their effect has not been estimated. The value $16$ per picosecond is thus the ideal-sheet figure. For a $10$ nm well with hard walls and bulk phonons, at low density and within the golden rule, it becomes about $10$ per picosecond. Real barriers have finite height, so the electron spreads into them, which lowers $F$ and the step further. For a barrier of $0.25$ eV with mass $0.092$, $F$ is about $0.65$ at both $2$ and $5$ nm and $0.55$ at $10$ nm, where the step is about $9$ per picosecond.

Numbers in the example were calculated in double precision.
